\section*{Total spin of two opposite-spin electrons in overlapping vacancy orbitals}

\section{Question}

I am modelling two neighbouring oxygen vacancies in MgO with one electron in each. The spin-up electron sits in an orbital $a$ on one vacancy and the spin-down electron in an orbital $b$ on the other. Both orbitals are normalized, but they are not orthogonal: their overlap is $0.6$. The state is a single Slater determinant, and I need the expectation value of the total spin squared, $\langle S^2\rangle$.

I have three arguments that do not agree. One spin is up and one is down, so the total spin should be zero. But if I add $\tfrac34+\tfrac34$ for the two electrons and $-\tfrac12$ for their antiparallel $z$ components, I get $\hbar^2$. Neither answer contains the overlap. I also suspect that nonorthogonal orbitals require an extra normalization factor such as $1/(1-0.6^2)$, and I don't know where it goes.

What is the correct value, and what does it say about the energy of my vacancy pair?

\section{Answer}

Your second argument is nearly complete. It leaves out the part of $S^2$ that flips both spins, and that is where the overlap enters. The extra normalization factor belongs to a different case, two electrons of equal spin.

\subsection{The determinant and its norm}

Write $\alpha$ for spin up, $\beta$ for spin down, and $s=\langle a|b\rangle$. In a product ket, the first entry belongs to electron 1 and the second to electron 2. With
\begin{equation}
|X\rangle=|a\alpha,\,b\beta\rangle,\qquad |Y\rangle=|b\beta,\,a\alpha\rangle ,
\end{equation}
the determinant is
\begin{equation}
|D\rangle=\frac{1}{\sqrt2}\bigl(|X\rangle-|Y\rangle\bigr).
\end{equation}
Each product has norm 1. Their inner product factorizes into one bracket per electron:
\begin{equation}
\langle X|Y\rangle=\langle a|b\rangle\langle\alpha|\beta\rangle\,
\langle b|a\rangle\langle\beta|\alpha\rangle=0 .
\end{equation}
The orbital factors are not zero, but the spin factors are. Hence $\langle D|D\rangle=\tfrac12(1+1)=1$ for any overlap, and no further factor is needed.

If both spins were up, the spin brackets would be 1 and the cross term would be $|s|^2$. The norm squared would then be $1-|s|^2$, and you would have to divide by it. That is the factor you had in mind.

\subsection{Evaluating the total spin}

Let $\mathbf s_1$ and $\mathbf s_2$ be the spin operators of the two electrons. Then
\begin{equation}
S^2=(\mathbf s_1+\mathbf s_2)^2=\mathbf s_1^2+\mathbf s_2^2+2\,\mathbf s_1\!\cdot\mathbf s_2 .
\end{equation}
Each of the first two terms equals $\tfrac34\hbar^2$, so together they give $\tfrac32\hbar^2$.

For the last term, use the ladder operators $s_\pm=s_x\pm i s_y$. Multiplying out,
\begin{align}
s_{1+}s_{2-}&=s_{1x}s_{2x}+s_{1y}s_{2y}+i(s_{1y}s_{2x}-s_{1x}s_{2y}),\\
s_{1-}s_{2+}&=s_{1x}s_{2x}+s_{1y}s_{2y}-i(s_{1y}s_{2x}-s_{1x}s_{2y}).
\end{align}
The imaginary parts cancel in the sum, so
\begin{equation}
2\,\mathbf s_1\!\cdot\mathbf s_2=2s_{1z}s_{2z}+F,\qquad
F=s_{1+}s_{2-}+s_{1-}s_{2+}.
\end{equation}

In both $|X\rangle$ and $|Y\rangle$ one electron is up and the other is down. Each is therefore an eigenstate of $2s_{1z}s_{2z}$ with eigenvalue $2(\tfrac12)(-\tfrac12)\hbar^2=-\tfrac12\hbar^2$, and so is $|D\rangle$. Your second argument stopped here.

The operator $F$ exchanges the spins and leaves the orbitals where they are. Since $s_+\beta=\hbar\alpha$, $s_-\alpha=\hbar\beta$ and $s_+\alpha=s_-\beta=0$,
\begin{equation}
F|X\rangle=\hbar^2|a\beta,\,b\alpha\rangle,\qquad
F|Y\rangle=\hbar^2|b\alpha,\,a\beta\rangle .
\end{equation}
The diagonal elements vanish, because the spins no longer match. The off-diagonal ones do not:
\begin{equation}
\langle Y|F|X\rangle=\hbar^2\langle b|a\rangle\langle a|b\rangle=\hbar^2|s|^2
=\langle X|F|Y\rangle .
\end{equation}
The minus sign in the determinant carries over to these cross terms:
\begin{equation}
\langle D|F|D\rangle=\tfrac12\bigl(-\langle X|F|Y\rangle-\langle Y|F|X\rangle\bigr)=-\hbar^2|s|^2 .
\end{equation}
Adding the three contributions gives
\begin{equation}
\langle S^2\rangle=\hbar^2\left(\tfrac32-\tfrac12-|s|^2\right)=\hbar^2\,(1-|s|^2).
\label{spin}
\end{equation}
For your pair,
\begin{equation}
\langle S^2\rangle=(1.5-0.5-0.36)\,\hbar^2=0.64\,\hbar^2 ,
\end{equation}
or $7.12\times10^{-69}\ \mathrm{J^2\,s^2}$.

Both of your first two answers are limits of this formula. If $a$ and $b$ are the same orbital, $|s|=1$ and $\langle S^2\rangle=0$. If they are orthogonal, $s=0$ and $\langle S^2\rangle=\hbar^2$.

\subsection{Why the value is neither 0 nor 2}

Two electrons can have total spin quantum number 0 or 1, for which $S^2$ is $0$ or $2\hbar^2$. A value of $0.64\,\hbar^2$ means that your determinant is a mixture. The mixture can be written out with the two spin functions that have zero $z$ component,
\begin{equation}
\Sigma=\frac{\alpha\beta-\beta\alpha}{\sqrt2}\ \text{(singlet)},\qquad
T=\frac{\alpha\beta+\beta\alpha}{\sqrt2}\ \text{(triplet)}.
\end{equation}
Inverting these gives $\alpha\beta=(T+\Sigma)/\sqrt2$ and $\beta\alpha=(T-\Sigma)/\sqrt2$. Inserting them into the determinant,
\begin{align}
D&=\frac{1}{\sqrt2}\bigl(ab\,\alpha\beta-ba\,\beta\alpha\bigr)
=\tfrac12\bigl[ab\,(T+\Sigma)-ba\,(T-\Sigma)\bigr]\nonumber\\
&=\tfrac12(ab+ba)\,\Sigma+\tfrac12(ab-ba)\,T .
\label{split}
\end{align}
The norm squared of $ab\pm ba$ is $2\pm2|s|^2$, so the weights of the two parts are
\begin{equation}
w_S=\frac{1+|s|^2}{2}=0.68,\qquad w_T=\frac{1-|s|^2}{2}=0.32 .
\end{equation}
This confirms the result by a second route: $\langle S^2\rangle=0\cdot w_S+2\hbar^2\cdot w_T=0.64\,\hbar^2$. It also shows what is wrong with your first argument. One spin up and one down fixes $S_z=0$, but the triplet has a component with $S_z=0$ too.

\subsection{What the mixture does to the energy}

Suppose the Hamiltonian $H$ does not act on spin. It then cannot connect the two parts of Eq.~(\ref{split}), since $\Sigma$ and $T$ are orthogonal. If $E_S$ and $E_T$ are the energies of the two parts, each normalized, the determinant has the energy
\begin{equation}
E_D=w_SE_S+w_TE_T .
\end{equation}
Subtract this from $E_T=(w_S+w_T)E_T$ to get $E_T-E_D=w_S(E_T-E_S)$. Since $w_S=1-\langle S^2\rangle/(2\hbar^2)$,
\begin{equation}
E_T-E_S=\frac{2\,(E_T-E_D)}{2-\langle S^2\rangle/\hbar^2}.
\label{gap}
\end{equation}
Taking $E_T-E_D$ for the singlet--triplet gap would thus give 68\% of the gap between the two parts.

To put numbers on this, take a simple model of your pair. The vacancies are $d=0.30$ nm apart, roughly the distance between neighbouring oxygen sites in MgO. Each orbital is a normalized Gaussian proportional to $e^{-r^2/(2w^2)}$, with $r$ measured from its own vacancy. For two such functions a distance $d$ apart,
\begin{equation}
r^2+|\mathbf r-\mathbf d|^2=2\left|\mathbf r-\tfrac12\mathbf d\right|^2+\tfrac12d^2
\quad\Rightarrow\quad s=e^{-d^2/(4w^2)} ,
\end{equation}
so an overlap of 0.6 requires
\begin{equation}
w=\frac{d}{2\sqrt{\ln(1/0.6)}}=0.21\ \text{nm}.
\end{equation}
The electrons move among fixed point ions of charge $\pm2e$ on a rock-salt lattice with both vacancy sites empty, and they repel each other through the unscreened Coulomb interaction $v$. The constant energy of the ions among themselves is left out.

Let $h$ be the one-electron part of $H$ (kinetic energy and attraction to the lattice), $h_{aa}=\langle a|h|a\rangle$ and $h_{ab}=\langle a|h|b\rangle$. The orbitals are real, and the two sites are equivalent, so $h_{bb}=h_{aa}$. Let $J=\langle ab|v|ab\rangle$ and $K=\langle ab|v|ba\rangle$. The model gives
\begin{align}
h_{aa}&=-23.338\ \text{eV}, & h_{ab}&=-15.335\ \text{eV},\nonumber\\
J&=4.066\ \text{eV}, & K&=1.971\ \text{eV}.
\end{align}
In $\langle D|H|D\rangle$ the cross terms vanish by spin orthogonality, as they did in the norm, which leaves
\begin{equation}
E_D=2h_{aa}+J=-46.677+4.066=-42.611\ \text{eV}.
\end{equation}
In the two spin parts the cross terms survive. For real orbitals,
\begin{equation}
\langle ab|H|ba\rangle=h_{ab}\,s+s\,h_{ab}+K=2s\,h_{ab}+K=-16.431\ \text{eV}.
\end{equation}
The energy of $ab\pm ba$ is $2E_D\pm2(2sh_{ab}+K)$ divided by the norm squared $2\pm2s^2$. Therefore
\begin{align}
E_S&=\frac{-42.611-16.431}{1.36}=-43.413\ \text{eV},\\
E_T&=\frac{-42.611+16.431}{0.64}=-40.906\ \text{eV}.
\end{align}
The determinant lies 1.705 eV below the triplet, and Eq.~(\ref{gap}) turns this into
\begin{equation}
E_T-E_S=\frac{2\times1.705}{2-0.64}\ \text{eV}=2.507\ \text{eV},
\end{equation}
in agreement with the direct difference. The third decimal is kept so that you can follow the arithmetic; the model does not deserve that precision as a description of MgO.

\subsection{Would a self-consistent calculation keep this determinant?}

You specified the orbitals. A self-consistent unrestricted calculation would adjust them to lower the energy, and $\langle S^2\rangle$ would change with them. As a first step I kept the width fixed and searched all determinants with one up and one down electron in real combinations of $a$ and $b$, rotating each orbital in steps of half a degree. The lowest one puts both electrons into the same spatial orbital. Its energy is $-43.34$ eV, which is 0.73 eV below your determinant, and its $\langle S^2\rangle$ is zero.

Two competing terms show why it lies below your determinant. The even combination $(a+b)/\sqrt{2(1+s)}$ has the one-electron energy $(h_{aa}+h_{ab})/(1+s)$. Two electrons in it have $-48.34$ eV, compared with $2h_{aa}=-46.68$ eV for one electron on each site. This gain of 1.66 eV competes with the larger repulsion between electrons that share an orbital. Expanding the even combination in $a$ and $b$ gives the repulsion $(U+J+4M+2K)/[2(1+s)^2]$, where $U=\langle aa|v|aa\rangle=5.474$ eV and $M=\langle aa|v|ab\rangle=3.025$ eV in this model. The result is 5.00 eV, which is 0.93 eV more than $J$. The gain is larger than this cost, and the total, $-48.34+5.00=-43.34$ eV, is the energy found by the search. This comparison explains only why sharing an orbital beats your determinant. That no intermediate determinant lies lower still is a result of the search.

The value of zero belongs to the fixed width, however. If the width may change too, with one Gaussian kept on each vacancy, the orbitals contract. Among common widths from 0.09 to 0.21 nm in steps of 0.02 nm, the lowest determinant occurs at 0.13 nm. There the overlap is 0.26, the energy is about $-52.3$ eV, and the two electrons keep different orbitals, with $\langle S^2\rangle=0.57\,\hbar^2$. This value is not converged. Optimizing the width continuously gives 0.124 nm, $-52.4$ eV and $0.62\,\hbar^2$, and five Gaussians of different widths on each vacancy give $-52.9$ eV and $0.50\,\hbar^2$. What these cases share is that the two orbitals differ. The model cannot be taken to a fully flexible basis. Its cations are bare point charges without core electrons to repel the vacancy electrons, which would then leave the vacancies and collapse onto the cations.

So $0.64\,\hbar^2$ is a correct property of the determinant you wrote down, but not of the best determinant. It is not a property of the ground state either. Back at the original width, diagonalizing $H$ for two electrons in the space of $a$ and $b$ gives a lowest singlet at $-43.50$ eV and a triplet at $-40.91$ eV, a gap of 2.59 eV. The triplet energy equals $E_T$ because two orbitals allow a single antisymmetric combination, $ab-ba$. The singlet lies 0.09 eV below $E_S$, since it can also contain $aa+bb$, with both electrons on one vacancy.

Nor should you read the triplet weight of 0.32 as thermal excitation. With a gap $\Delta$ and three triplet states, the thermal average over these two levels is
\begin{equation}
\langle S^2\rangle_{\rm th}=2\hbar^2\,\frac{3e^{-\Delta/kT}}{1+3e^{-\Delta/kT}} .
\end{equation}
At 300 K, $kT=0.026$ eV, and with the gap of 2.59 eV the result is of order $10^{-43}\,\hbar^2$. The gap depends strongly on the width: at 0.13 nm it is 1.36 eV, which still leaves the thermal value at only about $10^{-22}\,\hbar^2$. The triplet part of your determinant comes from the form of the trial state.

\subsection{If the determinant contains more electrons}

A calculation on a real oxide cell includes many other electrons, and its $\langle S^2\rangle$ covers them all. Suppose there are equally many up and down electrons, and that they can be paired so that up orbital $a_j$ overlaps its partner $b_j$ by $t_j$ and is orthogonal to every other $b_k$. Orbitals of equal spin are orthonormal. With $S_\pm=S_x\pm iS_y$,
\begin{equation}
S^2=S_-S_++S_z^2+\hbar S_z ,
\end{equation}
and $S_z=0$ here, so $\langle S^2\rangle$ is the norm squared of $S_+|D\rangle$. The operator $S_+$ turns the down electrons up, one at a time, and sums the results. Split the orbital being turned as
\begin{equation}
b_j=t_ja_j+\sqrt{1-|t_j|^2}\;c_j ,
\end{equation}
where $c_j$ is normalized and orthogonal to all the $a_k$. The $a_j$ part vanishes by the Pauli principle, because $a_j$ already holds an up electron. The $c_j$ part survives with norm squared $\hbar^2(1-|t_j|^2)$. Terms with different $j$ are orthogonal, since each lacks a different down orbital. Hence
\begin{equation}
\langle S^2\rangle=\hbar^2\sum_j\bigl(1-|t_j|^2\bigr),
\end{equation}
which reduces to Eq.~(\ref{spin}) for one pair.

Small mismatches add up. If twelve surrounding pairs each had an overlap of 0.999, a value assumed here for illustration, they would add $12\,(1-0.999^2)\,\hbar^2=0.024\,\hbar^2$ and raise the total to $0.664\,\hbar^2$. Inferring the vacancy overlap from $|s|=\sqrt{1-\langle S^2\rangle/\hbar^2}$ would then give 0.58 instead of 0.60. The error grows with the number of pairs, so the inference is safe only if the summed contribution of all other pairs is small compared with $|s|^2\hbar^2$.

\subsection{How far this carries over to a real oxide}

The spacing of 0.30 nm is a realistic rough value for adjacent oxygen sites in MgO. The overlap of 0.6 is your input, not a result for MgO. It makes the orbital width almost equal to the cation--anion distance of 0.21 nm, so the electrons reach well into the neighbouring ions, where a point-ion model is crude. The model omits repulsion from the ion cores, electronic screening, lattice relaxation, further orbitals and spin--orbit coupling. Its energies illustrate the spin mixing and should not be used as defect levels.

The assumption of a fixed geometry is one that a real crystal breaks, because ions around vacancies relax and vacancies occur at different separations. At fixed $w$, a separation of 0.29 nm gives an overlap of 0.620 and $\langle S^2\rangle=0.615\,\hbar^2$; a separation of 0.31 nm gives 0.580 and $0.664\,\hbar^2$. A shift of 0.01 nm thus moves the answer by about 4\% of its value. Doubling the separation at the same width raises $s$ to the fourth power, to 0.13, and brings $\langle S^2\rangle$ to $0.98\,\hbar^2$, close to the limit of separate electrons. Changing the orbitals can matter much more. At 0.30 nm and fixed width, the best combinations of $a$ and $b$ take the value from 0.64 to 0, whereas at a width of 0.13 nm the best combinations give 0.57. So check which orbitals your calculation has converged to before you use Eq.~(\ref{gap}). Check the other electrons too: the equation was derived for two electrons, where $\langle S^2\rangle$ fixes the singlet weight. With more electrons it does not, because the other pairs add to $\langle S^2\rangle$ and spins above the triplet can appear. The equation is then at best an approximation. The other pairs must add little to $\langle S^2\rangle$, and their spin mixing must also change the energy by much less than the gap you want. For a small gap, the second condition can fail even when the first is met. The numerical output below lists the main values for this example.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Orbital overlap s (input): 0.600
Overlap by quadrature: 0.600000
Squared overlap: 0.3600
Spin z part of 2 s1.s2: -0.5000 hbar^2
Spin flip part of 2 s1.s2: -0.3600 hbar^2
<S^2> from spin matrices: 0.640000 hbar^2
<S^2> in SI units: 7.1176e-69 J^2 s^2
Singlet weight: 0.6800
Triplet weight: 0.3200
Vacancy separation d (input): 0.300 nm
Gaussian width w: 0.2099 nm
Cation-anion spacing: 0.2121 nm
One-electron energy h_aa: -23.3384 eV
One-electron coupling h_ab: -15.3348 eV
Repulsion J between sites: 4.0661 eV
Exchange integral K: 1.9708 eV
Specified determinant energy: -42.6107 eV
Projected singlet energy: -43.4130 eV
Projected triplet energy: -40.9058 eV
Triplet minus determinant: 1.7049 eV
Corrected triplet-singlet gap: 2.5072 eV
Lowest determinant energy: -43.3449 eV
Lowest determinant orbital overlap: 1.0000
Lowest determinant <S^2>: 0.0000 hbar^2
Energy lowering by orbital change: 0.7342 eV
Full two-orbital singlet energy: -43.5001 eV
Full two-orbital triplet energy: -40.9058 eV
Full triplet-singlet gap: 2.5943 eV
Temperature (input): 300 K
Thermal energy kT: 0.02585 eV
Thermal <S^2> of full levels: 1.57e-43 hbar^2
Separation change (input): 0.010 nm
Overlap at smaller separation: 0.6204
<S^2> at smaller separation: 0.6151 hbar^2
Overlap at larger separation: 0.5796
<S^2> at larger separation: 0.6641 hbar^2
Surrounding pairs (assumed): 12
Overlap within each such pair (assumed): 0.9990
Added <S^2> from these pairs: 0.0240 hbar^2
<S^2> with these pairs: 0.6640 hbar^2
\end{verbatim}
